# Diamagnetic Shift of a Subband Minimum in an In-Plane Magnetic Field: a numerical check

```python
"""Diamagnetic shift of a subband minimum in a weak in-plane field.

Result under test: shift = e^2 B^2 (<z^2> - <z>^2) / (2 m) + O(B^4).
B: field along y; z: confinement coordinate; m: isotropic electron mass.
The Hamiltonian at wave number k along x is
    p_z^2/(2m) + V(z) + (hbar k + e B z)^2/(2m).
The shift is found by diagonalization and minimization over k, and compared
with zero-field moments. Internal units: nm, eV, tesla.
K = e^2 B^2/(2m) is the diamagnetic coefficient in eV/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros, airy

# Rough typical inputs for an InP surface channel
mass_ratio = 0.08
field_MV_cm = 0.1
B_example = 10.0
force = field_MV_cm * 0.1                 # eV/nm
h2_free = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
h2 = h2_free / mass_ratio                 # hbar^2/(2m), eV nm^2


def inverse_length_squared(B):
    """e B / hbar in nm^-2."""
    return const.e * B / const.hbar * 1e-18


def diamagnetic_coefficient(B):
    return h2 * inverse_length_squared(B)**2


def energy(k, B, z, V, level=0, origin=0.0):
    step = z[1] - z[0]
    diagonal = V + 2*h2/step**2
    diagonal = diagonal + h2*(k + inverse_length_squared(B)*(z+origin))**2
    off = np.full(len(z)-1, -h2/step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(level, level))[0]


def subband_minimum(B, z, V, level=0, origin=0.0):
    found = minimize_scalar(
        lambda k: energy(k, B, z, V, level, origin),
        bounds=(-0.4, 0.4), method='bounded', options={'xatol': 1e-8})
    return found.fun, found.x


def zero_field_state(z, V):
    step = z[1] - z[0]
    off = np.full(len(z)-1, -h2/step**2)
    _, vector = eigh_tridiagonal(V + 2*h2/step**2, off,
                                 select='i', select_range=(0, 0))
    return vector[:, 0]**2                # sums to one


def moments(z, probability):
    mean = np.sum(probability*z)
    return mean, np.sum(probability*(z-mean)**2)


# Triangular well: closed forms and Airy quadrature
step = 0.05
z = step*np.arange(1, 1200)
V = force*z
airy_length = (h2/force)**(1/3)
a = -ai_zeros(2)[0]
E_airy = force*airy_length*a
mean_airy = 2*a*airy_length/3
square_airy = 8*a**2*airy_length**2/15
variance_airy = 4*a**2*airy_length**2/45
for n in range(2):
    integrals = [quad(lambda s: s**p*airy(s-a[n])[0]**2, 0, 20,
                      epsabs=1e-12, limit=200)[0] for p in range(3)]
    assert abs(integrals[1]/integrals[0]*airy_length/mean_airy[n]-1) < 1e-7
    assert abs(integrals[2]/integrals[0]*airy_length**2
               / square_airy[n]-1) < 1e-7

# Leading law for two subbands; tolerance covers grid and B^4 errors
B_test = 0.5
K_test = diamagnetic_coefficient(B_test)
for n in range(2):
    E_zero = energy(0, 0, z, V, n)
    assert abs(E_zero/E_airy[n]-1) < 1e-3
    E_min, k_min = subband_minimum(B_test, z, V, n)
    assert abs((E_min-E_zero)/(K_test*variance_airy[n])-1) < 3e-3
    if n == 0:
        k_law = -inverse_length_squared(B_test)*mean_airy[0]
        assert abs(k_min/k_law-1) < 3e-3

# Moving the origin changes the k=0 rise, but not the minimum's shift
E0 = energy(0, 0, z, V)
for origin in (0.0, 20.0):
    E_min, _ = subband_minimum(B_test, z, V, origin=origin)
    assert abs((E_min-E0)/(K_test*variance_airy[0])-1) < 3e-3
    rise = energy(0, B_test, z, V, origin=origin)-E0
    mean_square = variance_airy[0]+(mean_airy[0]+origin)**2
    assert abs(rise/(K_test*mean_square)-1) < 3e-3

# A different asymmetric potential: a step inside a hard-wall well
z_step = 0.05*np.arange(1, 500)
V_step = np.where(z_step < 8, 0.0, 0.06)
_, variance_step = moments(z_step, zero_field_state(z_step, V_step))
E_step = energy(0, 0, z_step, V_step)
E_min, _ = subband_minimum(B_test, z_step, V_step)
step_ratio = (E_min-E_step)/(K_test*variance_step)
assert abs(step_ratio-1) < 3e-3

# Explicit sums for the curvature and the B^4 term
levels, states = eigh_tridiagonal(
    V+2*h2/step**2, np.full(len(z)-1, -h2/step**2))
ground = states[:, 0]
mean_grid, variance_grid = moments(z, ground**2)
zeta = z-mean_grid
gaps = levels[1:]-levels[0]
P = np.sum((states[:, 1:].T @ (zeta*ground))**2/gaps)
S = np.sum((states[:, 1:].T @ (zeta**2*ground))**2/gaps)
B_sum = 2.0
K_sum = diamagnetic_coefficient(B_sum)
E_min, k_min = subband_minimum(B_sum, z, V)
fourth_measured = E_min-levels[0]-K_sum*variance_grid
assert abs(fourth_measured/(-K_sum**2*S)-1) < 0.05
dk = 0.01
curvature = (energy(k_min+dk, B_sum, z, V)
             + energy(k_min-dk, B_sum, z, V)
             - 2*energy(k_min, B_sum, z, V))/(2*h2*dk**2)
assert abs((1-curvature)/(4*K_sum*P)-1) < 0.05

# Worked example
K = diamagnetic_coefficient(B_example)
shift = K*variance_airy[0]
gap = E_airy[1]-E_airy[0]
print(f"InP mass, rough: {mass_ratio:.2f} m0")
print(f"Depletion field at interface: {field_MV_cm:.2f} MV/cm")
print(f"In-plane magnetic field: {B_example:.1f} T")
print(f"First Airy zero magnitude a1: {a[0]:.4f}")
print(f"Airy length: {airy_length:.3f} nm")
print(f"Lowest subband energy: {1e3*E_airy[0]:.2f} meV")
print(f"Gap to second subband: {1e3*gap:.2f} meV")
print(f"Mean position: {mean_airy[0]:.3f} nm")
print(f"Mean square from wall: {square_airy[0]:.3f} nm^2")
print(f"Position variance: {variance_airy[0]:.3f} nm^2")
print(f"Position standard deviation: {np.sqrt(variance_airy[0]):.3f} nm")
print(f"Magnetic length: {inverse_length_squared(B_example)**-0.5:.3f} nm")
print(f"Coefficient K: {1e3*K:.5f} meV/nm^2")
print(f"Shift of minimum, variance law: {1e3*shift:.4f} meV")
print(f"Same shift: {1e6*shift:.1f} ueV")
print(f"False shift from mean square: {1e3*K*square_airy[0]:.4f} meV")
k_example = -inverse_length_squared(B_example)*mean_airy[0]
print(f"Leading k_x at minimum: {k_example:.5f} nm^-1")
print(f"B^4 correction at example field: {-1e3*K**2*S:.4f} meV")
print(f"Leading-order fractional curvature reduction 4KP: {100*4*K*P:.2f} %")
for B in (5.0, 10.0, 20.0):
    E_min, _ = subband_minimum(B, z, V)
    leading = diamagnetic_coefficient(B)*variance_airy[0]
    print(f"At {B:.0f} T: numerical {1e3*(E_min-E0):.4f} meV, "
          f"variance law {1e3*leading:.4f} meV")
print(f"Step well, numerical/variance shift at {B_test} T: {step_ratio:.5f}")

# Electron charge and finite depletion width, in the Hartree approximation
permittivity = 12.5
sheet_cm2 = 1e11
acceptors_cm3 = 3e16
eps = permittivity*const.epsilon_0
depletion_width = eps*field_MV_cm*1e8/(const.e*acceptors_cm3*1e6)*1e9
electron_force = const.e*sheet_cm2*1e4/eps*1e-9
probability = ground**2
for iteration in range(60):
    slope = (force*(1-z/depletion_width)
             + electron_force*(1-np.cumsum(probability)))
    new_probability = zero_field_state(z, np.cumsum(slope)*step)
    change = np.max(np.abs(new_probability-probability))
    probability = 0.5*(probability+new_probability)
assert change < 1e-9
_, variance_hartree = moments(z, probability)
print(f"Rough relative permittivity: {permittivity:.1f}")
print(f"Chosen sheet density: {sheet_cm2:.1e} cm^-2")
print(f"Chosen acceptor density: {acceptors_cm3:.1e} cm^-3")
print(f"Depletion width: {depletion_width:.1f} nm")
print(f"Zero-field variance change, charge and depletion: "
      f"{100*(variance_hartree/variance_grid-1):.2f} %")

# Finite oxide barrier with a position-dependent mass
barrier_eV, barrier_mass = 2.0, 0.3
z_b = -3+step*(np.arange(1260)+0.5)
masses = np.where(z_b < 0, barrier_mass, mass_ratio)
V_b = np.where(z_b < 0, barrier_eV, force*z_b)
faces = 2*h2_free/(masses[:-1]+masses[1:])/step**2
left = np.r_[h2_free/masses[0]/step**2, faces]
right = np.r_[faces, h2_free/masses[-1]/step**2]
_, barrier_state = eigh_tridiagonal(V_b+left+right, -faces,
                                    select='i', select_range=(0, 0))
density_b = barrier_state[:, 0]**2
weight = density_b/masses
weighted_variance = (np.sum(weight*z_b**2)
                     - np.sum(weight*z_b)**2/np.sum(weight))
barrier_change = weighted_variance*mass_ratio/variance_grid-1
print(f"Rough oxide barrier: {barrier_eV:.1f} eV")
print(f"Rough oxide mass: {barrier_mass:.1f} m0")
print(f"Probability inside oxide: {100*np.sum(density_b[z_b<0]):.3f} %")
print(f"Shift change, finite barrier with this oxide mass: {100*barrier_change:.2f} %")

# Other neglected scales, from rough material values
band_gap, g_factor, mobility, breakdown = 1.34, 1.2, 3000.0, 0.5
kinetic = levels[0]-force*mean_grid
zeeman = (g_factor*const.physical_constants['Bohr magneton'][0]
          * B_example/const.e)
broadening = const.hbar/(mass_ratio*const.m_e*mobility*1e-4)
fermi = 2*np.pi*h2*sheet_cm2*1e-14
thermal_cold, thermal_room = [const.k*T/const.e for T in (4.0, 300.0)]
print(f"Rough band gap: {band_gap:.2f} eV")
print(f"Mean confinement kinetic energy: {1e3*kinetic:.2f} meV")
print(f"Nonparabolic mass change, rough: {100*2*kinetic/band_gap:.1f} %")
print(f"Rough g factor: {g_factor:.1f}")
print(f"Zeeman splitting: {1e3*zeeman:.3f} meV")
print(f"Rough channel mobility: {mobility:.0f} cm2/Vs")
print(f"Scattering broadening hbar/tau: {1e3*broadening:.2f} meV")
print(f"Zero-temperature Fermi energy: {1e3*fermi:.2f} meV")
print(f"Thermal energy at 4 K: {1e3*thermal_cold:.3f} meV")
print(f"Thermal energy at 300 K: {1e3*thermal_room:.2f} meV")
print(f"Second/first subband Boltzmann ratio at 300 K: "
      f"{100*np.exp(-gap/thermal_room):.2f} %")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Channel field/breakdown field: {field_MV_cm/breakdown:.2f}")
print("all good")
```

It prints:

```
InP mass, rough: 0.08 m0
Depletion field at interface: 0.10 MV/cm
In-plane magnetic field: 10.0 T
First Airy zero magnitude a1: 2.3381
Airy length: 3.625 nm
Lowest subband energy: 84.75 meV
Gap to second subband: 63.43 meV
Mean position: 5.650 nm
Mean square from wall: 38.307 nm^2
Position variance: 6.385 nm^2
Position standard deviation: 2.527 nm
Magnetic length: 8.113 nm
Coefficient K: 0.10993 meV/nm^2
Shift of minimum, variance law: 0.7018 meV
Same shift: 701.8 ueV
False shift from mean square: 4.2110 meV
Leading k_x at minimum: -0.08584 nm^-1
B^4 correction at example field: -0.0131 meV
Leading-order fractional curvature reduction 4KP: 4.14 %
At 5 T: numerical 0.1746 meV, variance law 0.1755 meV
At 10 T: numerical 0.6894 meV, variance law 0.7018 meV
At 20 T: numerical 2.6327 meV, variance law 2.8073 meV
Step well, numerical/variance shift at 0.5 T: 0.99982
Rough relative permittivity: 12.5
Chosen sheet density: 1.0e+11 cm^-2
Chosen acceptor density: 3.0e+16 cm^-3
Depletion width: 230.3 nm
Zero-field variance change, charge and depletion: 0.12 %
Rough oxide barrier: 2.0 eV
Rough oxide mass: 0.3 m0
Probability inside oxide: 0.216 %
Shift change, finite barrier with this oxide mass: -1.54 %
Rough band gap: 1.34 eV
Mean confinement kinetic energy: 28.25 meV
Nonparabolic mass change, rough: 4.2 %
Rough g factor: 1.2
Zeeman splitting: 0.695 meV
Rough channel mobility: 3000 cm2/Vs
Scattering broadening hbar/tau: 4.82 meV
Zero-temperature Fermi energy: 2.99 meV
Thermal energy at 4 K: 0.345 meV
Thermal energy at 300 K: 25.85 meV
Second/first subband Boltzmann ratio at 300 K: 8.60 %
Rough breakdown field: 0.5 MV/cm
Channel field/breakdown field: 0.20
all good
```
